# Electromechanical Collapse of a Dielectric Film with Logarithmic-Strain Elasticity

**Q.** You say that a dielectric film can fail mechanically under voltage, without any electronic breakdown. The electrodes attract, the film thins, and its elasticity pushes back. Why should that balance ever be lost?

**A.** Because at fixed voltage thinning raises the field, and the attraction grows as the field squared. Whether the elastic resistance keeps pace has to be calculated.

Take a homogeneous film of initial thickness \(d_0\) and area \(A_0\), much wider than it is thick, so that fringe fields can be ignored. Its current thickness is \(d\), and

\[
r=\frac{d}{d_0},\qquad s=\ln\frac1r,\qquad E_N=\frac{V}{d_0},\qquad E=\frac Vd=\frac{E_N}{r}.
\]

Here \(s\) is the compressive logarithmic strain, positive for thinning, \(E_N\) is the nominal field and \(E\) the true field. "Linear dielectric" means \(D=\varepsilon E\), with \(\varepsilon\) independent of field and, for now, of strain. A ferroelectric that switches or saturates is therefore outside the model. In atomic units \(\varepsilon=\varepsilon_r/4\pi\); the formulas below also hold in SI units with \(\varepsilon=\varepsilon_r\varepsilon_0\).

**Q.** The energy of a capacitor is \(CV^2/2\), and thinning increases \(C\). That seems to say that thinning costs energy, so the plates should repel.

**A.** The voltage source must be counted. It delivers charge \(Q=CV\) at voltage \(V\), so its own energy changes by \(-QV=-CV^2\). Capacitor and source together contribute

\[
\frac12CV^2-CV^2=-\frac12CV^2 ,
\]

which falls as \(C\) rises. Divide by the initial volume \(A_0d_0\). Since \(C_0=\varepsilon A_0/d_0\),

\[
\frac{C_0V^2}{2A_0d_0}=\frac{\varepsilon V^2}{2d_0^2}=\frac{\varepsilon E_N^2}{2}.
\]

With \(W\) the elastic energy per initial volume, the quantity to be minimized at fixed voltage is

\[
G=W-\frac{\varepsilon E_N^2}{2}\,\frac{C}{C_0}.
\]

**Q.** Then choose the elasticity. Is "linear in logarithmic strain" a complete specification?

**A.** No. One must say which stress is linear, and what the film may do sideways. Begin with a film whose area is held fixed, and let the true stress, force per current area, be linear in \(s\):

\[
\sigma_{\rm compressive}=M\ln\frac1r .
\]

\(M\) is the laterally constrained modulus. For a small strain of an isotropic solid with Young's modulus \(Y\) and Poisson ratio \(\nu\),

\[
M=\frac{Y(1-\nu)}{(1+\nu)(1-2\nu)},
\]

so \(M=Y\) at \(\nu=0\).

Because the area is fixed, true stress is also force per initial area. Compression by \(-dr\) therefore costs \(M\ln(1/r)(-dr)\) per initial volume, which gives

\[
\frac{dW}{dr}=M\ln r,\qquad W=M(r\ln r-r+1),
\]

where the constant makes \(W(1)=0\). The capacitance ratio is \(C/C_0=1/r\), so

\[
G=M(r\ln r-r+1)-\frac{\varepsilon E_N^2}{2r}.
\]

Setting its derivative to zero gives

\[
M\ln r+\frac{\varepsilon E_N^2}{2r^2}=0
\quad\Longrightarrow\quad
\frac{\varepsilon E^2}{2}=M\ln\frac1r .
\]

This is electrostatic pressure against elastic pressure.

**Q.** Both sides increase as the film thins. Where is the collapse?

**A.** Write the balance in terms of the quantity the source controls. With \(E=E_N/r\),

\[
E_N^2=\frac{2M}{\varepsilon}\,r^2\ln\frac1r .
\]

The right side vanishes at \(r=1\) and as \(r\to0\), so it has a maximum between. Differentiate:

\[
\frac{d}{dr}\left(r^2\ln\frac1r\right)
=2r\ln\frac1r-r
=r\left(2\ln\frac1r-1\right).
\]

For \(r>0\) this is zero at \(\ln(1/r)=1/2\), hence

\[
r_c=e^{-1/2}\simeq0.607 .
\]

There \(r_c^2=e^{-1}\), and the factor \(2\) cancels the logarithm \(1/2\):

\[
E_{N,c}^2=\frac{2M}{\varepsilon}\,e^{-1}\,\frac12=\frac{M}{e\varepsilon},
\qquad
\boxed{E_{N,c}=e^{-1/2}\sqrt{\frac M\varepsilon}} .
\]

The symbol \(e\) is the base of natural logarithms. In atomic units the field is \(e^{-1/2}\sqrt{4\pi M/\varepsilon_r}\). The true field at the same point is larger by \(1/r_c\), namely \(\sqrt{M/\varepsilon}\). A larger nominal field has no equilibrium in this model.

**Q.** A maximum of a curve is not yet an instability. Which states below it are stable?

**A.** Take the second derivative of \(G\) at fixed \(E_N\), then insert the equilibrium condition \(\varepsilon E_N^2=2Mr^2s\):

\[
\frac{d^2G}{dr^2}=\frac Mr-\frac{\varepsilon E_N^2}{r^3}
=\frac Mr(1-2s).
\]

It is positive for \(s<1/2\), so the thicker state is a minimum. It is negative for \(s>1/2\), so the thinner state is a maximum. The two merge at \(s=1/2\), and above that voltage the energy runs downhill toward smaller thickness.

**Q.** A soft film with stretchable electrodes does not keep its area. It spreads as it thins. Surely that changes everything?

**A.** It changes the field but, for the following elastic law, not the thickness ratio. Let the film be incompressible, with logarithmic strains \(l_1,l_2\) in the plane and \(l_3=-(l_1+l_2)\) through the thickness. Use

\[
W=\frac Y3\left(l_1^2+l_2^2+l_3^2\right).
\]

The prefactor is set by uniaxial tension. With \(l_1=l\) and \(l_2=l_3=-l/2\), the bracket is \(3l^2/2\), so \(W=Yl^2/2\). At constant volume the work per volume is \(\sigma\,dl\), so the true stress is \(\sigma=Yl\), as required.

Now define \(s=l_1+l_2\) and \(t=l_1-l_2\). Since \(l_1^2+l_2^2=(s^2+t^2)/2\) and \(l_3^2=s^2\),

\[
W=\frac Y3\left(\frac{3s^2}{2}+\frac{t^2}{2}\right)
=\frac{Ys^2}{2}+\frac{Yt^2}{6}.
\]

The area is \(A_0e^s\) and the thickness \(d_0e^{-s}\), so \(C/C_0=e^{2s}=1/r^2\), and

\[
G=\frac{Ys^2}{2}+\frac{Yt^2}{6}-\frac{\varepsilon E_N^2}{2}e^{2s}.
\]

The derivative with respect to \(t\) gives \(t=0\), equal stretching in both directions. The derivative with respect to \(s\) gives

\[
Ys=\varepsilon E_N^2e^{2s}=\varepsilon E^2 .
\]

Therefore

\[
E_N^2=\frac Y\varepsilon\,r^2\ln\frac1r ,
\]

the same function of \(r\) with half the prefactor. The maximum stays at \(e^{-1/2}\), and

\[
E_{N,c}=e^{-1/2}\sqrt{\frac{Y}{2\varepsilon}}
\simeq0.429\sqrt{\frac Y\varepsilon},\qquad
E_c=\sqrt{\frac{Y}{2\varepsilon}} .
\]

**Q.** The pressure was \(\varepsilon E^2/2\) a moment ago. Now it is \(\varepsilon E^2\). Have you counted it twice?

**A.** No; the second half comes from the sides. In the film the Maxwell stress is \(+\varepsilon E^2/2\) along the field and \(-\varepsilon E^2/2\) across it. With no external load, the elastic stress must cancel it:

\[
\sigma_3=-\frac{\varepsilon E^2}{2},\qquad
\sigma_1=\sigma_2=+\frac{\varepsilon E^2}{2}.
\]

For this incompressible material the thickness strain is

\[
\ln r=\frac1Y\left[\sigma_3-\frac12(\sigma_1+\sigma_2)\right]
=-\frac{\varepsilon E^2}{Y}.
\]

Thickness compression and lateral tension contribute equally. At fixed area the lateral part is carried by the constraint.

**Q.** Could the free film avoid this collapse, or fail earlier, by stretching more in one direction than the other?

**A.** Not within uniform deformations of this model. There is no coupling between \(s\) and \(t\) in \(G\), and

\[
\frac{\partial^2G}{\partial t^2}=\frac Y3>0,\qquad
\frac{\partial^2G}{\partial s^2}=Y-2\varepsilon E_N^2e^{2s}=Y(1-2s),
\]

the last form holding at equilibrium. Stability is lost in \(s\), at \(s=1/2\).

A numerical downhill relaxation agrees. Started from unequal strains \(l_1=0.02\), \(l_2=-0.01\), the film settles at \(r=0.6661\) for \(0.99\) of the critical voltage. At \(1.01\) of it, the film thins to \(r\simeq0.22\), where the calculation was stopped. Wrinkles and local thin spots are not covered by this result.

**Q.** You warned that it matters which stress is linear. Does it matter enough to move \(e^{-1/2}\)?

**A.** Yes. Return to fixed area, but take \(W=M(\ln r)^2/2\). The true stress is then \(dW/dr=M\ln r/r\). What is linear in \(\ln r\) is the Kirchhoff stress, true stress times the volume ratio, which here is \(r\). Equilibrium becomes

\[
\frac{M\ln r}{r}+\frac{\varepsilon E_N^2}{2r^2}=0
\quad\Longrightarrow\quad
E_N^2=\frac{2M}{\varepsilon}\,r\ln\frac1r .
\]

The derivative of \(r\ln(1/r)\) is \(\ln(1/r)-1\), so collapse moves to \(r=e^{-1}\simeq0.368\), with \(E_{N,c}=\sqrt{2/e}\,\sqrt{M/\varepsilon}\simeq0.858\sqrt{M/\varepsilon}\). In the incompressible film the volume ratio is one, so these two stresses coincide. Other choices still matter there: if the compressive force per initial area is \(Y\ln(1/r)\), the same steps give \(\varepsilon E_N^2=Yr^3\ln(1/r)\) and collapse at \(r=e^{-1/3}\simeq0.717\).

**Q.** Suppose I charge the film and disconnect the source. Does it still collapse?

**A.** Not if it must thin equally everywhere. At fixed charge the electrical energy is \(Q^2/2C\), with no source term. Let \(q=Q/A_0\). For the free film with \(t=0\),

\[
G_Q=\frac{Ys^2}{2}+\frac{q^2}{2\varepsilon}e^{-2s},\qquad
\frac{d^2G_Q}{ds^2}=Y+\frac{2q^2}{\varepsilon}e^{-2s}>0 .
\]

A function curved upward everywhere has at most one minimum. Its slope is negative at \(s=0\) and positive at large \(s\), so it has one. At \(q^2/(\varepsilon Y)=3\) that minimum lies at \(r=0.489\), below \(e^{-1/2}\) and still stable against uniform thinning.

At fixed area, \(G_Q=M(r\ln r-r+1)+q^2r/(2\varepsilon)\) has curvature \(M/r>0\), and its minimum is at \(\ln(1/r)=q^2/(2\varepsilon M)\). Uniform collapse thus belongs to voltage control.

Uneven thinning is another matter, because charge can move along the electrodes. Let one half of the free film have strain \(s+u\) and the other \(s-u\), and ignore the cost of the boundary between them. The total capacitance is then multiplied by \(\cosh 2u\), so

\[
G_Q=\frac{Y(s^2+u^2)}{2}+\frac{q^2e^{-2s}}{2\varepsilon\cosh 2u},\qquad
\left.\frac{\partial^2G_Q}{\partial u^2}\right|_{u=0}=Y-\frac{2q^2}{\varepsilon}e^{-2s}=Y(1-2s),
\]

the last form holding at equilibrium. Beyond \(s=1/2\) one half thins at the expense of the other, even in a perfect film. The same limit, \(s=1/2\), holds at fixed area if each half keeps its own area; if material can move sideways from one part to another, uneven thinning can start far earlier, as the bonded film below shows. Disconnecting the source therefore protects the film only if its thickness is kept uniform. A small weak patch can give way earlier: the rest of the electrode feeds it charge, and at first the voltage hardly changes.

**Q.** Put numbers in. Which film do you have in mind?

**A.** A soft silicone actuator film with compliant electrodes, free to spread. I take \(Y=0.30\) MPa, \(\varepsilon_r=3.0\) and \(d_0=50\) µm, rough values for such films. The free-film formula gives

\[
E_c=\sqrt{\frac{0.30\times10^6\ {\rm Pa}}{2\times3.0\times8.854\times10^{-12}\ {\rm F/m}}}
\simeq0.75\ {\rm MV/cm}.
\]

Multiplying by \(0.6065\) gives \(E_{N,c}\simeq0.456\) MV/cm, or \(0.00456\) V/angstrom. Over 50 µm this is \(2.28\) kV, and the film has thinned to \(30.3\) µm. This is for a slowly raised voltage. A voltage applied suddenly makes the film overshoot. Without damping it collapses once the energy barrier drops to the starting value, \(G(s)=G(0)\); with the equilibrium condition this gives \(s=1-e^{-2s}\), so \(s\simeq0.797\) and \(V\simeq0.94\,V_c\), or \(2.14\) kV. Damping moves this back toward \(V_c\).

**Q.** Would an engineer see it coming?

**A.** The voltage gives poor warning. In the model, half the critical voltage leaves \(r=0.950\), \(90\%\) gives \(0.785\), and \(99\%\) gives \(0.666\). The steep finish follows from the maximum. The equilibrium condition is \(V^2\propto s\,e^{-2s}\). Put \(s=1/2-\delta\) and expand the logarithm:

\[
2\ln\frac{V}{V_c}=\ln(1-2\delta)+2\delta\simeq-2\delta^2
\quad\Longrightarrow\quad
\delta\simeq\sqrt{1-\frac V{V_c}} .
\]

One percent below \(V_c\), \(\delta\simeq0.1\) and \(r\simeq e^{-0.4}=0.67\), close to the full solution. A small voltage margin therefore leaves a much larger gap in strain.

**Q.** Would the silicone not break down electrically first?

**A.** With these inputs, no, but the margin is modest. Take a rough electrical strength of \(1.0\) MV/cm, applied to the true field. The true field at collapse is \(0.75\) of it. If the voltage is then held, \(E=E_N/r\) reaches the strength at \(r=0.456/1.0=0.456\), during the runaway. In this picture mechanical collapse starts the failure and electrical breakdown can finish it.

The order reverses for a stiffer film. Setting \(E_c\) equal to the strength \(E_s\) gives \(Y=2\varepsilon E_s^2\simeq0.53\) MPa. Above this modulus, with \(\varepsilon_r\) and \(E_s\) held fixed, the strength is reached on the stable branch.

**Q.** And if I bond the same silicone between rigid plates?

**A.** Then the area is fixed and \(M\) applies, not \(Y\). Silicone is nearly incompressible, so \(M\) is close to its bulk modulus, roughly \(1\) GPa. This requires a very wide film, about a thousand times wider than it is thick or more; in a narrower one the silicone can bulge out at a free rim, which lowers the effective modulus. Even at a ratio of a thousand, a bonded disc reaches only about \(0.9M\). The formal threshold becomes \(37\) MV/cm, far beyond the electrical strength. That number is not a usable field; it says that uniform collapse is not what limits a bonded film. Using \(Y\) in the fixed-area formula would be wrong for this material. All of this needs both plates rigid. If the film is bonded on one side and carries a compliant electrode on the other, its total area is still fixed, but the silicone can shift sideways at nearly constant volume. A short surface wave of wavenumber \(k\) and amplitude \(w\) is resisted by a pressure \(2\mu kw\), with shear modulus \(\mu=Y/3\), and driven by a change \(\varepsilon E^2kw\) in the electrostatic pressure. Ignoring surface tension and electrode stiffness, the flat face is then unstable at \(\varepsilon E^2=2\mu\), about \(0.87\) MV/cm for these inputs, below the assumed strength.

**Q.** How far should I trust \(0.456\) MV/cm for a real device?

**A.** As an estimate, not a guaranteed limit. The corrections I can size below are each about ten percent, but they can add up, and they do not include every effect. Silicone actuator films do have moduli from tenths of a megapascal to a few megapascals, permittivities near 3 and thicknesses of tens of micrometres, so the example sits at the soft end. The logarithmic law is itself only one possible choice at large strain. The neo-Hookean model of rubber, with the same small-strain \(Y\), has

\[
W=\frac Y6\left(\frac2r+r^2-3\right),\qquad
\varepsilon E_N^2=\frac Y3(r-r^4),
\]

the second relation following from \(dG/dr=0\) with \(C/C_0=r^{-2}\). Its maximum is at \(4r^3=1\), or \(r=0.630\), and the critical nominal field is \(7.5\%\) lower than in the logarithmic model. Strong stiffening near the limit of chain extension is in neither law; if it sets in early enough, it can remove the collapse altogether. Relaxation of the modulus to \(80\%\) of its value lowers the field by \(10.6\%\), since \(E_{N,c}\propto\sqrt Y\). If \(Y\) is proportional to absolute temperature, as for an ideal rubber, going from 300 to 350 K raises it by \(8\%\).

**Q.** You also froze the permittivity and ignored leakage.

**A.** Let the permittivity vary as \(\varepsilon r^a\). Then \(C/C_0=r^{-n}=e^{ns}\) with \(n=2-a\), and for the free film at \(t=0\)

\[
\frac{dG}{ds}=Ys-\frac n2\varepsilon E_N^2e^{ns}=0
\quad\Longrightarrow\quad
\varepsilon E_N^2=\frac{2Y}{n}\,s\,e^{-ns}.
\]

The maximum is at \(s=1/n\), so

\[
r_c=e^{-1/n},\qquad E_{N,c}=\frac1n\sqrt{\frac{2Y}{e\varepsilon}} .
\]

For an assumed \(a=0.2\), the permittivity has dropped by \(10.5\%\) at collapse, \(r_c\) becomes \(0.574\), and the critical field rises by \(11\%\) relative to constant permittivity. So \(e^{-1/2}\) is tied to constant \(\varepsilon\) as well.

Leakage matters little here as a heat source. For a rough conductivity \(\sigma_{\rm el}=10^{-12}\) S/m and a heat-transfer coefficient \(h=10\) W/(m² K) at each face, the steady temperature rise at collapse is \(\sigma_{\rm el}E_c^2d/(2h)\simeq0.009\) K. This estimate assumes uniform conduction and says nothing about a local leakage path. Finite compressibility is negligible too: the mean elastic stress is \(\varepsilon E_c^2/6\), and dividing by the bulk modulus gives a volume strain of \(2.5\times10^{-5}\). The remaining values are in the numerical output.

## Calculated quantities

```
GENERAL RESULTS (dimensionless)
Collapse ratio, formula: 0.6065
Collapse ratio, fixed area, numerical: 0.6065
Collapse ratio, free film, numerical: 0.6065
Nominal field/sqrt(M/eps), fixed area: 0.6065
Nominal field/sqrt(Y/eps), free film: 0.4289
Fixed area, Kirchhoff law, ratio: 0.3679
Same law, field/sqrt(M/eps): 0.8578
Fixed charge, load 3, fixed-area ratio: 0.223
Fixed charge, load 3, free-film ratio: 0.489
Flow at 0.99 critical voltage, final ratio: 0.6661
SILICONE FILM: ROUGH INPUTS
Young modulus: 0.30 MPa
Relative permittivity: 3.0
Initial thickness: 50.0 um
Electrical strength (true field): 1.00 MV/cm
Bulk modulus: 1.0 GPa
Leakage conductivity: 1.0e-12 S/m
Heat transfer per face: 10.0 W/(m2 K)
FREE FILM: MAIN RESULTS
Critical nominal field: 0.4558 MV/cm
Same field: 0.00456 V/angstrom
Critical true field: 0.7515 MV/cm
Critical voltage: 2.279 kV
Thickness at collapse: 30.33 um
Effective pressure at collapse: 0.150 MPa
At 0.50 Vc: ratio 0.9504, true field 0.2398 MV/cm
At 0.90 Vc: ratio 0.7854, true field 0.5223 MV/cm
At 0.99 Vc: ratio 0.6661, true field 0.6774 MV/cm
NEGLECTED EFFECTS
True critical field/electrical strength: 0.751
Ratio when runaway reaches strength: 0.456
Modulus where strength takes over: 0.531 MPa
Neo-Hookean collapse ratio: 0.6299
Neo-Hookean field change: -7.5 %
Assumed permittivity exponent: 0.2
Permittivity drop at its collapse: 10.5 %
Collapse ratio with this change: 0.5737
Field change from permittivity: 11.1 %
Volume strain at collapse: 2.5e-05
Assumed relaxed modulus fraction: 0.80
Field change from relaxation: -10.6 %
Temperatures compared: 300, 350 K
Field change if Y scales with T: 8.0 %
Leakage heating at collapse: 0.0086 K
Bonded-film formal threshold: 37.2 MV/cm
```
